\section*{Worked problem: plasma profile and the loss trade-off of a silicon IGBT}

\subsection*{Problem}

The lightly doped n-base of a model silicon insulated-gate bipolar transistor extends from the blocking junction on the emitter side, $x=0$, to the collector side, $x=d$. In the on-state it holds a neutral plasma with electron and hole densities $n(x)\simeq p(x)$. During turn-off an inductive load keeps the current density $J$ constant while a depleted layer grows from $x=0$ and sweeps out the plasma. The layer reaches $x=d$ when its voltage equals the supply voltage $V_{\mathrm{dc}}$, and the current then ends.

The data are as follows.
\begin{itemize}
\item Operating conditions: $V_{\mathrm{dc}}$ = 600 V, $J$ = 100 A/cm$^2$, temperature 300 K.
\item Donor density of the base: $N_D$ = 5 × 10¹³ cm$^{-3}$.
\item Relative permittivity of Si: $\varepsilon_r$ = 11.7 (compiled value, Ioffe Institute), with $\varepsilon=\varepsilon_r\varepsilon_0$.
\item Assumed mobilities in the plasma: $\mu_n$ = 900 and $\mu_p$ = 300 cm$^2$/(V s), with $b=\mu_n/\mu_p$.
\item Assumed hole velocity in the depleted layer: $v_s$ = 10⁷ cm/s.
\item Ohmic voltage drop of the plasma in the on-state, the same for every profile: $V_{\mathrm{drift}}$ = 0.5 V.
\end{itemize}

(a) Find the lower bound on the product of $V_{\mathrm{drift}}$ and the turn-off energy per area $E_{\mathrm{off}}$, and the profile that belongs to it.

(b) Compare $E_{\mathrm{off}}$ for a flat profile and for the linear profiles
\begin{equation}
p(x)=p_m\left[1+r\left(\frac{2x}{d}-1\right)\right],\qquad |r|<1,
\end{equation}
with $r$ = $-$0.6 (emitter-heavy) and $r$ = $+$0.6 (collector-heavy).

(c) Replace the optimal profile by one that is flat for $x<a$, where $a/d$ = 0.1, and find its energy.

\subsection*{Solution}

\paragraph{Premises.} Recombination and diffusion currents are neglected, so electrons and holes in the plasma carry the shares $b/(1+b)$ and $1/(1+b)$ of $J$. The collector passes the same shares, and the plasma ahead of the moving edge therefore keeps its density. The MOS channel is closed during the sweep. The depleted layer contains no electrons, and its hole current is set equal to $J$, which neglects displacement current there. The built-in voltage and the voltage across the remaining plasma are neglected during turn-off. $V_{\mathrm{drift}}$ denotes the ohmic part of $V_{CE(\mathrm{sat})}$; junction, diffusion and channel voltages are not part of it.

\paragraph{On-state drop.} The field in the plasma is $J/[q(\mu_n+\mu_p)p]$ in magnitude, so
\begin{equation}
V_{\mathrm{drift}}=\frac{J}{q(\mu_n+\mu_p)}\int_0^d\frac{dx}{p(x)} .
\end{equation}

\paragraph{Turn-off energy.} Let the edge of the depleted layer advance by $dw$ in the time $dt$. The electrons in this slice, $p(w)\,dw$ per area, leave toward the collector as the electron current of the plasma:
\begin{equation}
q\,p(w)\,dw=\frac{b}{1+b}\,J\,dt .
\end{equation}
Hence $J\,dt=q(1+1/b)\,p\,dw$, and the dissipated energy is
\begin{equation}
E_{\mathrm{off}}=\int VJ\,dt=q\left(1+\frac1b\right)\int_0^d V(x)\,p(x)\,dx ,
\end{equation}
where $V(x)$ is the voltage across the layer when its edge is at $x$.

\paragraph{Voltage of the layer.} Holes moving at $v_s$ add their positive charge to that of the donors:
\begin{equation}
N_{\mathrm{eff}}=N_D+\frac{J}{qv_s}.
\end{equation}
With zero field at the edge, the field magnitude at $x'<x$ is $qN_{\mathrm{eff}}(x-x')/\varepsilon$. Integration over $x'$ from 0 to $x$ gives
\begin{equation}
V(x)=\frac{qN_{\mathrm{eff}}x^2}{2\varepsilon}=V_{\mathrm{dc}}\frac{x^2}{d^2},\qquad
d=\sqrt{\frac{2\varepsilon V_{\mathrm{dc}}}{qN_{\mathrm{eff}}}} .
\end{equation}
The data give $N_{\mathrm{eff}}$ = 1.12 × 10¹⁴ cm$^{-3}$ and $d$ = 83.1 $\mu$m.

\paragraph{(a) The bound.} The Cauchy--Schwarz inequality for the functions $p^{-1/2}$ and $(Vp)^{1/2}$ reads
\begin{equation}
\int_0^d\frac{dx}{p}\int_0^d Vp\,dx\;\ge\;\left(\int_0^d\sqrt{V}\,dx\right)^2 .
\end{equation}
Since $1+1/b=(\mu_n+\mu_p)/\mu_n$, the sum of the mobilities cancels in the product:
\begin{equation}
V_{\mathrm{drift}}E_{\mathrm{off}}\;\ge\;\frac{J}{\mu_n}\left(\int_0^d\sqrt{V}\,dx\right)^2=\frac{JV_{\mathrm{dc}}d^2}{4\mu_n}.
\end{equation}
The right-hand side is 1.15 V mJ/cm$^2$. At the prescribed drop the energy cannot be less than
\begin{equation}
E_{\min}=\frac{JV_{\mathrm{dc}}d^2}{4\mu_nV_{\mathrm{drift}}},
\end{equation}
which is 2.30 mJ/cm$^2$.

Equality requires $p^{-1/2}\propto(Vp)^{1/2}$, that is $p\propto V^{-1/2}\propto 1/x$. Both integrals in the product are finite for this profile, but $\int_0^d p\,dx$ diverges logarithmically at $x=0$. A plasma with finite stored charge can therefore approach the bound but not reach it.

\paragraph{(b) Linear profiles.} The two integrals are
\begin{equation}
\int_0^d\frac{dx}{p}=\frac{d}{p_m}\,\frac{\operatorname{artanh}r}{r},\qquad
\int_0^d\frac{x^2}{d^2}\,p\,dx=p_md\,\frac{2+r}{6}.
\end{equation}
The prescribed drop fixes the mean density,
\begin{equation}
p_m=\frac{Jd}{q(\mu_n+\mu_p)V_{\mathrm{drift}}}\,\frac{\operatorname{artanh}r}{r},
\end{equation}
and the energy follows as
\begin{equation}
E_{\mathrm{off}}=q\left(1+\frac1b\right)V_{\mathrm{dc}}\,p_md\,\frac{2+r}{6},\qquad
\frac{E_{\mathrm{off}}}{E_{\min}}=\frac{2(2+r)}{3}\,\frac{\operatorname{artanh}r}{r}.
\end{equation}
For the flat profile, $r\to0$, the factor $(\operatorname{artanh}r)/r$ tends to 1 and the energy ratio to $4/3$.

The profiles with $r$ and $-r$ are mirror images. At equal mean density they have the same stored charge and the same $V_{\mathrm{drift}}$, but their energies differ by the factor $(2+|r|)/(2-|r|)$, here 1.86. Plasma near the collector is removed at high voltage, and each carrier there costs more energy.

\paragraph{(c) Capped optimal profile.} Let $p=C/a$ for $x<a$ and $p=C/x$ for $a\le x\le d$, and write $s=a/d$. Then
\begin{equation}
\int_0^d\frac{dx}{p}=\frac{d^2}{2C}(1+s^2),\qquad
\int_0^d\frac{x^2}{d^2}\,p\,dx=\frac C2\left(1-\frac{s^2}{3}\right).
\end{equation}
The drop fixes $C=Jd^2(1+s^2)/[2q(\mu_n+\mu_p)V_{\mathrm{drift}}]$, and
\begin{equation}
\frac{E_{\mathrm{off}}}{E_{\min}}=(1+s^2)\left(1-\frac{s^2}{3}\right),
\end{equation}
which tends to 1 as $s\to0$ and equals the flat value $4/3$ at $s=1$. The mean density is $(C/d)(1+\ln(1/s))$.

\paragraph{Results.} All rows have the same $V_{\mathrm{drift}}$. Densities are in cm$^{-3}$ and energies in mJ/cm$^2$.

\begin{center}
\begin{tabular}{lccccc}
\hline
Profile & $p(0)$ & mean $p$ & $p(d)$ & $E_{\mathrm{off}}$ & $E_{\mathrm{off}}/E_{\min}$\\
\hline
Capped $1/x$ & 4.36 × 10¹⁶ & 1.44 × 10¹⁶ & 4.36 × 10¹⁵ & 2.32 & 1.007\\
Emitter-heavy & 1.60 × 10¹⁶ & 9.98 × 10¹⁵ & 3.99 × 10¹⁵ & 2.48 & 1.078\\
Flat & 8.64 × 10¹⁵ & 8.64 × 10¹⁵ & 8.64 × 10¹⁵ & 3.07 & 1.333\\
Collector-heavy & 3.99 × 10¹⁵ & 9.98 × 10¹⁵ & 1.60 × 10¹⁶ & 4.61 & 2.002\\
\hline
\end{tabular}
\end{center}

The lowest plasma density in the table is 80 times $N_D$, consistent with $n\simeq p$. Relative to the flat profile, the emitter-heavy one lowers the turn-off energy of this model device by 19 percent, and the collector-heavy one raises it by 50 percent. The capped $1/x$ profile stores the most charge of the four and has the smallest turn-off energy.